# Phonon weights of a displaced oscillator at Huang-Rhys factor ten: a numerical check

```python
# Result under test: for two equal harmonic wells with shifted minima, at T = 0,
# the n-phonon weight is W_n = exp(-S) S^n / n!. For S = 10 this gives
# W_0 = 4.5e-5 and equal largest weights W_9 = W_10.
# S: Huang-Rhys factor = relaxation energy / phonon quantum.
# q: coordinate in units sqrt(hbar/(M omega)); shift = sqrt(2 S).
# Grid energies are in phonon quanta. The numerical weights are squared
# overlaps of eigenvectors of the two vibrational Hamiltonians.
import numpy as np
from scipy import constants as const
from scipy.special import gammaln, iv

step = 0.15
q = np.arange(-16.0, 22.0, step)
index = np.arange(len(q))
difference = index[:, None] - index[None, :]
safe = np.where(difference == 0, 1, difference)
kinetic = np.where(difference == 0, np.pi**2 / 6,
                   (-1.0)**np.abs(difference) / safe**2) / step**2


def solve(potential):
    return np.linalg.eigh(kinetic + np.diag(potential))


initial_energy, initial_states = solve(0.5 * q**2)
ground = initial_states[:, 0]


def poisson(n, s):
    return np.exp(-s + n * np.log(s) - gammaln(n + 1))


def grid_weights(s):
    states = solve(0.5 * (q - np.sqrt(2 * s))**2)[1]
    return (states.T @ ground)[:60]**2


S = 10.0
shift = np.sqrt(2 * S)
n = np.arange(60)
final_energy, final_states = solve(0.5 * (q - shift)**2)
weights = (final_states.T @ ground)[:60]**2

# Main result
assert np.allclose(final_energy[:46], np.arange(46) + 0.5, atol=1e-7)
assert np.allclose(weights, poisson(n, S), atol=1e-10)
assert abs(weights[0] / np.exp(-S) - 1) < 1e-7
assert abs(weights[9] - weights[10]) < 1e-10
assert set(np.argsort(weights)[-2:]) == {9, 10}
assert np.all(np.diff(weights[:10]) > 0)
assert np.all(np.diff(weights[10:30]) < 0)
mean = np.sum(n * weights)
variance = np.sum((n - mean)**2 * weights)
assert abs(mean - S) < 1e-7 and abs(variance - S) < 1e-6

# A non-integer S has one maximum, and modes add through their S values
weights_95 = grid_weights(9.5)
assert np.argmax(weights_95) == 9
assert abs(weights_95[10] / weights_95[9] - 0.95) < 1e-7
two_modes = np.convolve(grid_weights(4.0), grid_weights(6.0))[:60]
assert np.allclose(two_modes, weights, atol=1e-10)

# Example: rough values for an electron trap in SiO2
quantum = 0.06          # eV
mass_u = 28.0           # atomic mass units
relaxation = S * quantum
omega = quantum * const.e / const.hbar
mass = mass_u * const.atomic_mass
displacement = shift * np.sqrt(const.hbar / (mass * omega))
elastic = 0.5 * mass * omega**2 * displacement**2 / const.e
assert abs(elastic - relaxation) < 1e-10

print("Huang-Rhys factor S:", S)
print(f"Phonon quantum: {quantum:.3f} eV")
print(f"Relaxation energy: {relaxation:.3f} eV")
print(f"Dimensionless shift of minimum: {shift:.4f}")
print(f"Effective mass of mode: {mass_u:.0f} u")
print(f"Displacement of minimum: {displacement * 1e9:.4f} nm")
print(f"Zero-phonon fraction, grid: {weights[0]:.4e}")
print(f"Zero-phonon fraction, exp(-S): {np.exp(-S):.4e}")
for k in (5, 8, 9, 10, 11, 15):
    print(f"Weight of n = {k}: {weights[k]:.5f}")
print(f"Peak weight / zero-phonon weight: {weights[10] / weights[0]:.1f}")
print(f"Mean phonon number: {mean:.4f}")
print(f"Standard deviation of n: {np.sqrt(variance):.4f}")
print(f"Standard deviation in energy: {np.sqrt(variance) * quantum:.3f} eV")
print(f"Total weight of n = 7 to 13: {weights[7:14].sum():.4f}")
print(f"S = 9.5: W_9 = {weights_95[9]:.5f}, W_10 = {weights_95[10]:.5f}")
S_strong = 2.0 / quantum
print(f"Relaxation 2 eV: S = {S_strong:.2f}, W_0 = {np.exp(-S_strong):.2e}")

# Temperature: explicit thermal sum against the Bessel-function formula
overlap2 = (initial_states[:, :25].T @ final_states[:, :50])**2
net = np.arange(21)
for temperature in (300.0, 400.0):
    x = quantum * const.e / (const.k * temperature)
    population = (1 - np.exp(-x)) * np.exp(-x * np.arange(25))
    thermal = np.array([sum(population[m] * overlap2[m, m + p]
                            for m in range(25)) for p in net])
    nbar = 1 / np.expm1(x)
    formula = (np.exp(-S * (2 * nbar + 1)) * ((nbar + 1) / nbar)**(net / 2)
               * iv(net, 2 * S * np.sqrt(nbar * (nbar + 1))))
    assert np.allclose(thermal, formula, atol=1e-9)
    print(f"{temperature:.0f} K: mean thermal occupation {nbar:.4f}")
    print(f"  net-zero weight {thermal[0]:.3e}, "
          f"ratio to T = 0: {thermal[0] / weights[0]:.2f}")
    print(f"  net 9: {thermal[9]:.5f}, net 10: {thermal[10]:.5f}, "
          f"largest at {np.argmax(thermal)}")

# Frequency change of the final well at fixed displacement
for ratio in (0.9, 1.1):
    states = solve(0.5 * ratio**2 * (q - shift)**2)[1]
    changed = (states.T @ ground)[:60]**2
    gaussian = (2 * np.sqrt(ratio) / (1 + ratio)
                * np.exp(-ratio * shift**2 / (1 + ratio)))
    assert abs(changed[0] / gaussian - 1) < 1e-7
    print(f"Final/initial frequency {ratio}: W_0 = {changed[0]:.3e}")
    print(f"  W_9 = {changed[9]:.5f}, W_10 = {changed[10]:.5f}, "
          f"largest at n = {np.argmax(changed)}")

# Anharmonic final well: Morse curve with the same curvature at its minimum
well_depth = 5.0        # eV
depth = well_depth / quantum
decay = 1 / np.sqrt(2 * depth)
print(f"Morse well depth: {well_depth:.1f} eV")
for side, name in ((1, "start on steep side"), (-1, "start on soft side")):
    curve = depth * (1 - np.exp(-side * decay * (q - shift)))**2
    levels, states = solve(curve)
    v = np.arange(26) + 0.5
    assert np.allclose(levels[:26], v - v**2 / (4 * depth), atol=1e-5)
    morse = (states.T @ ground)[:60]**2
    vertical = depth * (1 - np.exp(side * decay * shift))**2 * quantum
    print(f"  {name}: energy at old minimum {vertical:.3f} eV")
    print(f"    W_0 = {morse[0]:.3e}, largest at n = {np.argmax(morse)}")

# Coupling that varies linearly, by 20 percent between the two minima
slope = 0.2
varying = (final_states.T @ ((1 + slope * q / shift) * ground))[:60]**2
factor = (1 + slope * (1 - n / S) / 2)**2
assert np.allclose(varying, poisson(n, S) * factor, atol=1e-10)
print(f"Coupling change between minima: {100 * slope:.0f} percent")
print(f"  factor on W_0: {varying[0] / weights[0]:.4f}")
print(f"  factor on W_9: {varying[9] / weights[9]:.4f}, "
      f"on W_10: {varying[10] / weights[10]:.4f}")

# Oxide field and carrier tunnelling, rough estimates
field = 5.0             # MV/cm
depth_nm = 1.0          # nm
level_shift = field * 1e8 * depth_nm * 1e-9
barrier = 3.0           # eV
mass_ratio = 0.4        # tunnelling mass / free electron mass
kappa = np.sqrt(2 * mass_ratio * const.m_e * barrier * const.e) / const.hbar
tunnelling = np.exp(-2 * kappa * depth_nm * 1e-9)
print(f"Field {field:.1f} MV/cm, trap depth {depth_nm:.1f} nm: "
      f"level shift {level_shift:.2f} eV")
print(f"  level shift in phonon quanta: {level_shift / quantum:.2f}")
print(f"Barrier {barrier:.1f} eV, tunnelling mass {mass_ratio:.1f} m_e: "
      f"factor {tunnelling:.2e}")

print("ALL CHECKS PASSED")
```

It prints:

```
Huang-Rhys factor S: 10.0
Phonon quantum: 0.060 eV
Relaxation energy: 0.600 eV
Dimensionless shift of minimum: 4.4721
Effective mass of mode: 28 u
Displacement of minimum: 0.0223 nm
Zero-phonon fraction, grid: 4.5400e-05
Zero-phonon fraction, exp(-S): 4.5400e-05
Weight of n = 5: 0.03783
Weight of n = 8: 0.11260
Weight of n = 9: 0.12511
Weight of n = 10: 0.12511
Weight of n = 11: 0.11374
Weight of n = 15: 0.03472
Peak weight / zero-phonon weight: 2755.7
Mean phonon number: 10.0000
Standard deviation of n: 3.1623
Standard deviation in energy: 0.190 eV
Total weight of n = 7 to 13: 0.7343
S = 9.5: W_9 = 0.13000, W_10 = 0.12350
Relaxation 2 eV: S = 33.33, W_0 = 3.34e-15
300 K: mean thermal occupation 0.1089
  net-zero weight 8.276e-04, ratio to T = 0: 18.23
  net 9: 0.11334, net 10: 0.11414, largest at 10
400 K: mean thermal occupation 0.2127
  net-zero weight 2.109e-03, ratio to T = 0: 46.46
  net 9: 0.10473, net 10: 0.10581, largest at 10
Final/initial frequency 0.9: W_0 = 7.674e-05
  W_9 = 0.13881, W_10 = 0.12501, largest at n = 9
Final/initial frequency 1.1: W_0 = 2.817e-05
  W_9 = 0.10600, W_10 = 0.11470, largest at n = 10
Morse well depth: 5.0 eV
  start on steep side: energy at old minimum 0.857 eV
    W_0 = 2.655e-05, largest at n = 13
  start on soft side: energy at old minimum 0.429 eV
    W_0 = 7.950e-05, largest at n = 7
Coupling change between minima: 20 percent
  factor on W_0: 1.2100
  factor on W_9: 1.0201, on W_10: 1.0000
Field 5.0 MV/cm, trap depth 1.0 nm: level shift 0.50 eV
  level shift in phonon quanta: 8.33
Barrier 3.0 eV, tunnelling mass 0.4 m_e: factor 1.33e-05
ALL CHECKS PASSED
```
